# Why filtered luminescence ratios reveal carrier depth and diffusion length in silicon: verification in Python

```python
# RESULT UNDER TEST: the ratio R of two filtered silicon luminescence signals is
# independent of their common scale in low injection and rises with diffusion length L.
# z: depth from junction/camera side; W: thickness; S: rear recombination velocity;
# D: electron diffusivity; alpha: absorption coefficient; K(z): depth response of a band.
# R = signal(1000 nm short-pass) / signal(900 nm short-pass).  Lengths are in cm inside.
# Silicon parameters are rough typical values; absorption is a one-phonon model.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, simpson, cumulative_trapezoid
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expn

UM = 1e-4
KB = const.k / const.e
HC = const.h * const.c / const.e * 1e9          # eV nm
W, D, S_REAR, TEMP = 200 * UM, 27.0, 100.0, 300.0
R_FRONT, R_REAR = 0.05, 0.80
GAP, PHONON, A_ABS = 1.12, 0.058, 6000.0        # eV, eV, cm^-1 eV^-2
EDGE, CAMERA = 0.003, 20 * UM                   # filter edge eV, camera depth
DOPING, NI = 1e16, 1e10                         # cm^-3
energy = np.linspace(GAP - PHONON, 1.70, 1277)
depth = np.linspace(0, W, 801)


def absorption(E, T=TEMP):
    gap = GAP - 2.7e-4 * (T - TEMP)
    x = PHONON / (KB * T)
    take = np.maximum(E - gap + PHONON, 0)**2 / np.expm1(x)
    give = np.maximum(E - gap - PHONON, 0)**2 / (-np.expm1(-x))
    return A_ABS * (take + give)


def band(E, cut_nm, T=TEMP, leak=0.0):
    passed = 1 / (1 + np.exp((HC / cut_nm - E) / EDGE))
    camera = 1 - np.exp(-absorption(E) * CAMERA)
    emission = absorption(E, T) * E**2 * np.exp(-(E - GAP) / (KB * T))
    return (leak + (1 - leak) * passed) * camera * emission


def profile(z, L, S):
    k, s = 1 / L, S / D
    top = (k + s) * np.exp(-k * z) + (k - s) * np.exp(-k * (2 * W - z))
    return top / ((k + s) + (k - s) * np.exp(-2 * k * W))


def solved_profile(L, S):
    """Finite-difference solution of the diffusion equation."""
    n, h = len(depth), depth[1]
    ab = np.zeros((3, n))
    ab[0, 2:] = 1
    ab[1, :] = -2 - (h / L)**2
    ab[2, :-1] = 1
    ab[1, 0] = 1
    ab[2, n - 2] = 2
    ab[1, -1] -= 2 * h * S / D
    rhs = np.zeros(n)
    rhs[0] = 1
    return solve_banded((1, 1), ab, rhs)


def escape(a, z, rear=R_REAR):
    top = np.exp(-a * z) + rear * np.exp(-a * (2 * W - z))
    return top / (1 - R_FRONT * rear * np.exp(-2 * a * W))


def traced_escape(a, z):
    """Follow the light from bounce to bounce and add what leaves the front."""
    arriving = np.exp(-a * z) + R_REAR * np.exp(-a * (W - z)) * np.exp(-a * W)
    out = np.zeros_like(arriving)
    for _ in range(12):
        out += (1 - R_FRONT) * arriving
        arriving = arriving * R_FRONT * R_REAR * np.exp(-2 * a * W)
    return out


def closed_signal(L, S, cut_nm, thick=W, E=energy):
    """Depth integral in closed form for the diffusion profile with n(0)=1."""
    a, k, s = absorption(E), 1 / L, S / D
    back = np.exp(-2 * k * thick)
    den = (k + s) + (k - s) * back
    n_end = 2 * k * np.exp(-k * thick) / den
    slope0 = -k * ((k + s) - (k - s) * back) / den
    slope_end = -s * n_end
    once = np.exp(-a * thick)
    direct = slope0 + a - once * (slope_end + a * n_end)
    mirror = once**2 * (slope0 - a) - once * (slope_end - a * n_end)
    total = (direct + R_REAR * mirror) / (a**2 - k**2)
    total = total / (1 - R_FRONT * R_REAR * once**2)
    return trapezoid(band(E, cut_nm) * total, E)


def ratio(L, S=S_REAR, cut=1000, thick=W, E=energy):
    return closed_signal(L, S, cut, thick, E) / closed_signal(L, S, 900, thick, E)


def infer(R, S=S_REAR):
    lo, hi = np.log(1 * UM), np.log(10.0)
    if R >= ratio(np.exp(hi), S):
        return np.inf
    return np.exp(brentq(lambda q: ratio(np.exp(q), S) - R, lo, hi))


def response(cut_nm, kernel, T=TEMP, leak=0.0):
    return trapezoid(band(energy, cut_nm, T, leak)[:, None] * kernel, energy, axis=0)


def sensitivity(L, S=S_REAR):
    e = 1e-3
    return np.log(ratio(L * np.exp(e), S) / ratio(L * np.exp(-e), S)) / (2 * e)


a_col = absorption(energy)[:, None]
kernel = escape(a_col, depth)
traced = traced_escape(a_col, depth)
assert np.allclose(traced, (1 - R_FRONT) * kernel, rtol=1e-10, atol=1e-14)
K_long, K_short = response(1000, kernel), response(900, kernel)
rho = K_long / K_short
assert np.all(np.diff(rho) > 0)

# Profile and closed depth integral against the differential equation.
for L, S in [(80 * UM, 100.0), (400 * UM, 1000.0), (30 * UM, 1e5)]:
    numeric = solved_profile(L, S)
    assert np.max(abs(numeric - profile(depth, L, S))) < 1e-4
    R_num = simpson(numeric * K_long, x=depth) / simpson(numeric * K_short, x=depth)
    assert abs(R_num / ratio(L, S) - 1) < 2e-4

# Thick-wafer depth integral.
a900, a1000 = absorption(HC / 900), absorption(HC / 1000)
thin_L = 10 * UM
for a in (a900, a1000):
    value = simpson(solved_profile(thin_L, S_REAR) * np.exp(-a * depth), x=depth)
    assert abs(value / (thin_L / (1 + a * thin_L)) - 1) < 1e-3

# Covariance formulas for the change of R with L and with S.
for L, S in [(80 * UM, 100.0), (400 * UM, 1000.0)]:
    p = profile(depth, L, S)
    q = p * K_short / simpson(p * K_short, x=depth)
    below = cumulative_trapezoid(p**2, depth, initial=0)
    v = (below[-1] - below) / p**2
    dlnp_L = 2 / L**2 * cumulative_trapezoid(v, depth, initial=0)
    dlnp_S = -S / D * cumulative_trapezoid(p[-1]**2 / p**2, depth, initial=0)
    mean = simpson(q * rho, x=depth)
    cov_L = simpson(q * (rho - mean) * dlnp_L, x=depth)
    cov_S = simpson(q * (rho - mean) * dlnp_S, x=depth)
    e = 1e-3
    fd_L = (ratio(L * np.exp(e), S) - ratio(L * np.exp(-e), S)) / (2 * e)
    fd_S = (ratio(L, S * np.exp(e)) - ratio(L, S * np.exp(-e))) / (2 * e)
    assert abs(cov_L / fd_L - 1) < 1e-3 and fd_L > 0
    assert abs(cov_S / fd_S - 1) < 1e-3 and fd_S < 0

# Short-L slope, long-L loss of sensitivity, and the role of reabsorption.
a = absorption(energy)
mirror = R_REAR * np.exp(-2 * a * W)
local = a * (1 - mirror) / (1 + mirror)
mean_abs = []
for cut in (900, 1000):
    weight = band(energy, cut) * escape(a, 0.0)
    mean_abs.append(trapezoid(weight * local, energy) / trapezoid(weight, energy))
tiny = 0.1 * UM
slope = (ratio(tiny) / rho[0] - 1) / tiny
assert abs(slope / (mean_abs[0] - mean_abs[1]) - 1) < 0.02
fall = sensitivity(0.2) / sensitivity(0.4)
assert abs(fall / 4 - 1) < 0.05
span = [np.log(ratio(50 * t, thick=t) / ratio(t / 5, thick=t)) for t in (W, 2 * UM)]
assert span[0] > 0.3 and span[1] < 0.05


def density(L, volts, S=S_REAR):
    """Radiative np product from the numerical profile, not linearized."""
    drive = NI**2 * np.exp(volts / (KB * TEMP))
    n0 = (-DOPING + np.sqrt(DOPING**2 + 4 * drive)) / 2
    n = n0 * solved_profile(L, S)
    return n * (DOPING + n), n0


T_long, T_short = response(1000, traced), response(900, traced)


def image(L, volts):
    emit, n0 = density(L, volts)
    return simpson(emit * T_long, x=depth), simpson(emit * T_short, x=depth), n0


print(f"thickness {W/UM:.0f} um; D {D:.0f} cm2/s; rear S {S_REAR:.0f} cm/s; T {TEMP:.0f} K")
print(f"front, rear reflectance {R_FRONT:.2f}, {R_REAR:.2f}")
print(f"gap {GAP:.2f} eV; phonon {PHONON:.3f} eV; strength {A_ABS:.0f} cm^-1 eV^-2")
print(f"filter edge {EDGE*1e3:.0f} meV; camera depth {CAMERA/UM:.0f} um")
print(f"doping {DOPING:.0e} cm^-3; intrinsic density {NI:.0e} cm^-3")
print(f"alpha at 900, 1000 nm: {a900:.1f}, {a1000:.1f} cm^-1")
print(f"1/alpha at 900, 1000 nm: {1/a900/UM:.1f}, {1/a1000/UM:.1f} um")
print(f"mean front absorption a_900, a_1000: {mean_abs[0]:.1f}, {mean_abs[1]:.1f} cm^-1")
print(f"rho at front, rear: {rho[0]:.3f}, {rho[-1]:.1f}")

pixels = [(80 * UM, 0.60), (160 * UM, 0.57)]
data = [image(*pix) for pix in pixels]
found = []
for name, (L, volts), (long, short, n0) in zip("AB", pixels, data):
    found.append(infer(long / short))
    assert abs(found[-1] / L - 1) < 0.03
    print(f"pixel {name}: true L {L/UM:.0f} um, voltage {volts:.2f} V, n0 {n0:.2e} cm^-3")
    print(f"  signals 1000, 900 nm (A at 1000 nm = 1): "
          f"{long/data[0][0]:.4f}, {short/data[0][0]:.4f}")
    print(f"  ratio {long/short:.4f}; inferred L {found[-1]/UM:.2f} um")
assert data[1][0] < data[0][0] and data[1][1] < data[0][1] and found[1] > found[0]

table = np.array([5, 20, 50, 80, 160, 400, 1000, 2000]) * UM
assert np.all(np.diff([ratio(L) for L in table]) > 0)
for L in table:
    print(f"L {L/UM:.0f} um: ratio {ratio(L):.4f}, dlnR/dlnL {sensitivity(L):.4f}")
print(f"sensitivity at 2 mm over that at 4 mm: {fall:.3f}")
print(f"ln-ratio span, L=W/5 to 50W: W=200 um {span[0]:.3f}; W=2 um {span[1]:.4f}")

sweep = [image(80 * UM, volts) for volts in (0.55, 0.60, 0.65)]
for volts, (long, short, n0) in zip((0.55, 0.60, 0.65), sweep):
    print(f"L 80 um at {volts:.2f} V: brightness {long/sweep[0][0]:.2f}, n0/doping "
          f"{n0/DOPING:.4f}, ratio {long/short:.4f}, inferred L {infer(long/short)/UM:.2f} um")
assert sweep[2][0] / sweep[0][0] > 40
assert abs(sweep[2][0] / sweep[2][1] / (sweep[0][0] / sweep[0][1]) - 1) < 0.03

true_L, true_S = 400 * UM, 1000.0
twin_L = infer(ratio(true_L, true_S), S_REAR)
means = []
for L, S in [(true_L, true_S), (twin_L, S_REAR)]:
    p = profile(depth, L, S)
    means.append(simpson(depth * p, x=depth) / simpson(p, x=depth))
third = ratio(twin_L, S_REAR, 950) / ratio(true_L, true_S, 950) - 1
assert abs(means[1] / means[0] - 1) < 0.05 and abs(third) < 0.02
print(f"equal ratio {ratio(true_L, true_S):.4f}: L {true_L/UM:.0f} um with S {true_S:.0f} cm/s")
print(f"  and L {twin_L/UM:.1f} um with S {S_REAR:.0f} cm/s")
print(f"  mean carrier depths {means[0]/UM:.2f}, {means[1]/UM:.2f} um")
print(f"  difference of their 950/900 nm ratios {100*third:.3f} %")


def changed_ratio(new_kernel, T=TEMP, leak=0.0):
    p = profile(depth, 80 * UM, S_REAR)
    top = simpson(p * response(1000, new_kernel, T, leak), x=depth)
    return top / simpson(p * response(900, new_kernel, T, leak), x=depth)


facet = np.arctan(np.sqrt(2))
tilt = facet - np.arcsin(np.sin(facet) / 3.6)
path = 1 / np.cos(tilt)
scattered = expn(2, a_col * (W - depth)) + expn(2, a_col * (W + depth))
scattered = 2 * R_REAR * scattered / (1 - 2 * R_REAR * expn(3, 2 * a_col * W))
diffuse = np.exp(-a_col * depth) + np.exp(-a_col * W) * scattered
effects = [
    ("rear reflectance 0.60", changed_ratio(escape(a_col, depth, 0.60))),
    ("diffuse rear", changed_ratio(diffuse)),
    (f"textured front, path factor {path:.3f}", changed_ratio(escape(path * a_col, depth))),
    ("absorption 10 % higher", changed_ratio(escape(1.1 * a_col, depth))),
    ("cell 5 K warmer", changed_ratio(
        escape(absorption(energy, TEMP + 5)[:, None], depth), TEMP + 5)),
    ("filter leakage 0.001", changed_ratio(kernel, leak=1e-3)),
    ("1000 nm channel 5 % too bright", 1.05 * ratio(80 * UM)),
]
print("apparent L for true L 80 um when the inversion ignores:")
for label, value in effects:
    print(f"  {label}: ratio {value:.4f}, L {infer(value)/UM:.1f} um")

fine = np.linspace(energy[0], energy[-1], 2 * len(energy) - 1)
shift = ratio(80 * UM, E=fine) / ratio(80 * UM) - 1
wide = np.linspace(energy[0], 1.90, 1677)
tail = ratio(80 * UM, E=wide) / ratio(80 * UM) - 1
assert abs(shift) < 1e-3 and abs(tail) < 1e-3
print(f"relative ratio shift, energy step halved: {shift:.1e}")
print(f"relative ratio shift, upper energy 1.70 to 1.90 eV: {tail:.1e}")
print("all tests passed")
```

It prints:

```
thickness 200 um; D 27 cm2/s; rear S 100 cm/s; T 300 K
front, rear reflectance 0.05, 0.80
gap 1.12 eV; phonon 0.058 eV; strength 6000 cm^-1 eV^-2
filter edge 3 meV; camera depth 20 um
doping 1e+16 cm^-3; intrinsic density 1e+10 cm^-3
alpha at 900, 1000 nm: 338.3, 48.2 cm^-1
1/alpha at 900, 1000 nm: 29.6, 207.5 um
mean front absorption a_900, a_1000: 475.1, 160.5 cm^-1
rho at front, rear: 11.814, 3862.2
pixel A: true L 80 um, voltage 0.60 V, n0 1.19e+14 cm^-3
  signals 1000, 900 nm (A at 1000 nm = 1): 1.0000, 0.0357
  ratio 27.9899; inferred L 79.57 um
pixel B: true L 160 um, voltage 0.57 V, n0 3.75e+13 cm^-3
  signals 1000, 900 nm (A at 1000 nm = 1): 0.4536, 0.0129
  ratio 35.2275; inferred L 159.70 um
L 5 um: ratio 13.5332, dlnR/dlnL 0.1182
L 20 um: ratio 17.6367, dlnR/dlnL 0.2694
L 50 um: ratio 23.5571, dlnR/dlnL 0.3581
L 80 um: ratio 28.0461, dlnR/dlnL 0.3753
L 160 um: ratio 35.2445, dlnR/dlnL 0.2553
L 400 um: ratio 40.3348, dlnR/dlnL 0.0650
L 1000 um: ratio 41.5018, dlnR/dlnL 0.0114
L 2000 um: ratio 41.6802, dlnR/dlnL 0.0029
sensitivity at 2 mm over that at 4 mm: 3.987
ln-ratio span, L=W/5 to 50W: W=200 um 0.650; W=2 um 0.0034
L 80 um at 0.55 V: brightness 1.00, n0/doping 0.0017, ratio 28.0379, inferred L 79.94 um
L 80 um at 0.60 V: brightness 6.89, n0/doping 0.0119, ratio 27.9899, inferred L 79.57 um
L 80 um at 0.65 V: brightness 46.68, n0/doping 0.0771, ratio 27.6989, inferred L 77.39 um
equal ratio 36.9293: L 400 um with S 1000 cm/s
  and L 196.4 um with S 100 cm/s
  mean carrier depths 89.49, 91.25 um
  difference of their 950/900 nm ratios -0.382 %
apparent L for true L 80 um when the inversion ignores:
  rear reflectance 0.60: ratio 27.5471, L 76.3 um
  diffuse rear: ratio 28.5772, L 84.1 um
  textured front, path factor 1.338: ratio 29.6506, L 92.9 um
  absorption 10 % higher: ratio 28.5496, L 83.9 um
  cell 5 K warmer: ratio 26.2564, L 67.1 um
  filter leakage 0.001: ratio 26.2265, L 66.9 um
  1000 nm channel 5 % too bright: ratio 29.4484, L 91.2 um
relative ratio shift, energy step halved: -2.5e-10
relative ratio shift, upper energy 1.70 to 1.90 eV: -1.2e-05
all tests passed
```
